# Wall encounters of a nonreactive molecule escaping a deep narrow hole

**Question.** A nonreactive etch product leaves the bottom of a hole 100 nm wide and 6 µm deep. How many times does it meet a surface before it escapes, and how does that number change when the hole is made deeper or narrower?

**Answer.** The count is in the thousands, although the hole is only 60 diameters deep. The molecule does not travel steadily towards the mouth. Each surface encounter erases its direction, so it performs a random walk along the axis, with steps of about one diameter. To cross $A$ diameters, such a walk needs of order $A^2$ steps. The prefactor follows from the geometry of a single flight.

## The model

The hole is a straight circular cylinder of diameter $d$ and depth $L$, closed at the bottom, with aspect ratio $A=L/d$. The gas is so thin that molecules fly from surface to surface. At every encounter the molecule is re-emitted diffusely: the probability per solid angle is $\cos\vartheta/\pi$, with $\vartheta$ measured from the surface normal, whatever the incoming direction. Nothing sticks permanently. A molecule that has passed the mouth does not return.

Let $N$ be the mean number of encounters after the first departure from the bottom, with later visits to the bottom included. Departures from the bottom are taken as uniform over its area; this matters for the exact count below and is examined there.

## One flight between walls

Let $u$ be the direction cosine along the axis, and $\phi$ the angle between the inward normal and the direction projected on the cross-section. The projected direction has length $\sqrt{1-u^2}$, and the chord it follows across the circle has length $d\cos\phi$. The flight length is therefore $d\cos\phi/\sqrt{1-u^2}$, and the axial step is

$$z=\frac{d\,u\cos\phi}{\sqrt{1-u^2}} .$$

The cosine to the normal is $\sqrt{1-u^2}\cos\phi$ and the solid angle element is $du\,d\phi$. The weight of a flight is thus $\sqrt{1-u^2}\cos\phi\,du\,d\phi/\pi$, with $-1<u<1$ and $-\pi/2<\phi<\pi/2$. Since $z$ is odd in $u$, $\langle z\rangle=0$. The mean square is

$$\langle z^2\rangle=\frac{d^2}{\pi}\int_{-\pi/2}^{\pi/2}\cos^3\phi\,d\phi\int_{-1}^{1}\frac{u^2\,du}{\sqrt{1-u^2}} .$$

With $t=\sin\phi$ the first integral is $\int_{-1}^1(1-t^2)dt=4/3$. With $u=\sin\alpha$ the second is $\int_{-\pi/2}^{\pi/2}\sin^2\alpha\,d\alpha=\pi/2$. Hence

$$\langle z^2\rangle=\tfrac23 d^2 .$$

## The estimate

Let $n(x)$ be the mean number of further encounters for a molecule leaving the side wall at distance $x$ from the mouth. Far from both ends, the next flight brings one encounter and a new start at $x+z$, so $n(x)=1+\langle n(x+z)\rangle$. In a long hole $n$ varies slowly over one step. Expanding to second order and using $\langle z\rangle=0$ gives

$$\frac{\langle z^2\rangle}{2}\,n''=-1,\qquad n''=-\frac{3}{d^2}.$$

At the mouth $n(0)=0$ to leading order. The bottom sends every molecule back, so $n'(L)=0$. One integration gives $n'=3(L-x)/d^2$, and a second gives

$$n(x)=\frac{3}{2}\,\frac{2Lx-x^2}{d^2},\qquad n(L)=\frac32A^2 .$$

For $A=60$ this is $1.5\times3600=5400$ encounters.

A start at half depth gives $\tfrac32(1-\tfrac14)A^2$, three quarters of the value from the bottom. Any start at a fixed fraction of the depth keeps the quadratic law. A start at a fixed distance $x$ from the mouth, with $d\ll x\ll L$, gives $n\approx3Lx/d^2$, which grows linearly with $L$. The end correction at the mouth raises the true count above this form, by about 19% at $x=5d$ and 9% at $x=10d$ for $A=240$, without changing the linear growth. The quadratic law therefore does not hold for molecules released near the mouth.

## An exact count

The expansion assumed that rare long flights do no harm. That can be proved by linking $N$ to the transmission probability $W$ of a tube of the same $d$ and $L$, open at both ends. $W$ is the chance that a molecule entering one end, uniformly over the opening and with the cosine law, leaves by the other.

Divide the molecule's history into excursions, each starting at the bottom and ending either at the bottom or outside. Until it ends, an excursion is identical to the passage of a molecule through the open tube. It therefore ends in escape with probability $W$. The excursion number $k$ takes place with probability $(1-W)^{k-1}$, so the mean number of excursions is $\sum_k(1-W)^{k-1}=1/W$.

The sidewall hits per excursion follow from equilibrium. Feed both ends of the open tube with the same cosine flux $J$ per area. A uniform isotropic gas is then the steady state, because a wall that receives $J$ from all directions re-emits the same isotropic distribution. Molecules enter at the rate $2J\pi d^2/4$ and strike the side wall at the rate $J\pi dL$. The ratio is $2L/d=2A$ hits per entrant, the same for both ends by symmetry.

The total is $2A/W$ sidewall hits plus $1/W-1$ returns to the bottom:

$$N=\frac{2A+1}{W}-1 .$$

This is exact for the stated model. If molecules instead leave the bottom from the very point where they landed, successive excursions are no longer strictly equivalent. A three-dimensional ray simulation with such local re-emission, using 12000 molecules at $A=20$, gave 683 encounters. The uniform-bottom calculation gave 688. The statistical error of the simulation is about 5 encounters (0.8%), as large as the difference, so the effect of local re-emission is not resolved at this depth; the comparison only shows that it is no more than a few percent.

## Why the limit is quadratic

It remains to find $W$ for a long tube. Imagine the tube continued beyond both ends, so that a departing molecule lands on the continued wall.

**The first landing.** Let a molecule leave a disc across the tube with the cosine law, at angle $\theta$ to the axis. The density of $\theta$ is $2\sin\theta\cos\theta$. It lands at axial distance $Z=\ell\cot\theta$, where $\ell$ is the transverse distance to the wall. First,

$$\langle\cot\theta\rangle=\int_0^{\pi/2}2\cos^2\theta\,d\theta=\frac{\pi}{2}.$$

For $\langle\ell\rangle$, fix the transverse direction and cut the disc, of radius $R=d/2$, into parallel chords of length $c=2\sqrt{R^2-b^2}$, where $b$ is the distance from the centre. A random point on a chord has on average $c/2$ ahead of it, and chords are weighted by their length:

$$\langle\ell\rangle=\frac{1}{\pi R^2}\int_{-R}^{R}\frac{c^2}{2}\,db=\frac{1}{\pi R^2}\,\frac{8R^3}{3}=\frac{4d}{3\pi}.$$

Angle and transverse distance are independent, so the mean landing distance is $m=\frac{4d}{3\pi}\cdot\frac{\pi}{2}=\frac{2d}{3}$.

**The balance of mean positions.** After the first landing each step has zero mean, so the mean axial position stays at $m$ until the first landing outside the original tube. Stopping there is allowed because the number of steps has a finite mean and $\langle|z|\rangle$ is finite. Let $O$ be the mean overshoot beyond the far end for transmitted molecules, and $O'$ that beyond the entrance for returned ones. Then

$$m=W(L+O)-(1-W)O' .$$

In equilibrium, the flux leaving either end is again uniform and follows the cosine law, so its mean overshoot is $m$. A fraction $W$ of it was transmitted and $1-W$ was returned, so $WO+(1-W)O'=m$. Substituting $(1-W)O'=m-WO$ gives

$$W(L+2O)=2m=\frac{4d}{3}.$$

Since $O\ge0$, this shows $W\le4/(3A)$.

**The overshoot is harmless.** To land farther than $z$ the molecule needs $\tan\theta<\ell/z\le d/z$. The probability of an angle below $\theta_0$ is $\sin^2\theta_0\le\tan^2\theta_0$, so $P(Z>z)\le d^2/z^2$. Now $WO$ is the part of the mean overshoot carried by a fraction $W$ of the exit flux. Therefore

$$WO\le\int_0^\infty\min\!\left(W,\frac{d^2}{z^2}\right)dz=d\sqrt W+d\sqrt W=2d\sqrt W ,$$

where the integral is split at $z=d/\sqrt W$. Dividing the balance equation by $d$ gives $WA=\frac43-2WO/d$, and so

$$\frac43-4\sqrt W\le WA\le\frac43 .$$

As $A$ grows, $W\le4/(3A)$ tends to zero, which forces $WA\to4/3$. Then

$$\frac{N}{A^2}=\frac{2+1/A}{WA}-\frac1{A^2}\longrightarrow\frac32 .$$

The upper bound on $W$ also gives $N\ge\frac32A^2+\frac34A-1$: in this model the simple estimate is never too high once $A\ge4/3$.

## How close real aspect ratios come

Solving the exchange of molecules between narrow wall rings gives $W$ and $N$ at finite depth. The rings are $0.05d$ wide; halving the width from $0.1d$ to this value changed $N$ at $A=20$ by 0.2%, so the last digits of the larger counts are not reliable. Extrapolating to zero ring width raises the counts by about 0.06% (688 to 689, 5696 to 5700, 22230 to 22244, and 8815 to 8821 for the 80 nm hole below), and the ratio at $A=60$ becomes 1.06:

| $A$ | $W$ | $N$ | $N/(1.5A^2)$ |
|---:|---:|---:|---:|
| 5 | 0.191 | 57 | 1.51 |
| 10 | 0.109 | 191 | 1.27 |
| 20 | 0.0595 | 688 | 1.15 |
| 60 | 0.0212 | 5696 | 1.05 |
| 120 | 0.0108 | 22230 | 1.03 |

At $A=5$ the estimate misses a third of the count; at $A=60$ it misses about 5%. Between $A=60$ and $A=120$ the count grows as $A^{1.96}$. The approach to the limit is slow mainly because the hole behaves as if it were longer by $2O$. For $A=60$, the balance equation gives $A+2O/d=4/(3\times0.02124)=62.8$, an extra length of 2.8 diameters.

## Molecules that enter from outside

The square law does not describe the average molecule entering the hole. In equilibrium, a blind hole has surface area $\pi dL+\pi d^2/4$ and mouth area $\pi d^2/4$, so an entrant makes on average $4A+1$ encounters. For $A=60$ that is 241, against 5696 for a molecule released at the bottom.

The two numbers agree with each other. An entrant makes $2A$ sidewall hits on average before it either leaves or first reaches the bottom. It reaches the bottom with probability $W$, about 2%, and then has that encounter and $N$ more. The sum is $2A+W(1+N)=2A+(2A+1)=4A+1$. The few molecules that get down thus supply about half of all encounters after their first arrival at the bottom, in addition to those they made on the way down.

## Path and time in the example

Take SiF$_4$ at 300 K, with mean speed $\bar v=247$ m/s. For gas density $\rho$, the open tube in equilibrium holds $\rho\pi d^2L/4$ molecules. They enter at the rate $2(\rho\bar v/4)(\pi d^2/4)$, so the mean stay is $2L/\bar v$. If all molecules had one speed $v$ it would be $2L/v$, so the mean path is $2L$ per excursion. With $1/W$ excursions,

$$\text{path}=\frac{2L}{W}=\frac{2\times6\ \mu\text{m}}{0.02124}=0.565\ \text{mm}.$$

Molecules re-emitted thermally have speeds weighted by $v$, for which $\langle1/v\rangle=1/\bar v$. The flight time is thus $0.565\ \text{mm}/(247\ \text{m/s})=2.3$ µs. The count itself does not depend on temperature or mass within this model.

## What a real hole changes

The dimensions, 300 K and a chamber pressure of 20 mTorr lie in the rough regime of channel-hole etching for stacked memory. The surface parameters below are illustrative, since real walls carry changing films and are struck by ions.

**Sticking.** Let each encounter remove the molecule with small probability $s$. The escape probability $p(x)$ obeys $(d^2/3)p''=sp$, with $p(0)=1$ and $p'(L)=0$. The solution is $p=\cosh[\kappa(L-x)]/\cosh(\kappa L)$ with $\kappa^2=3s/d^2$. At the bottom, $(\kappa L)^2=3sA^2=2sN$ to leading order, so

$$p=\frac{1}{\cosh\sqrt{2sN}} .$$

For $s=10^{-4}$ and the computed $N=5696$ this gives 0.615, and the ring calculation gives 0.616, or 0.615 when extrapolated to zero ring width. A surface that looks inert in a single collision thus keeps nearly four molecules in ten. "Nonreactive" here means $s\ll1/N=1.8\times10^{-4}$, a condition that tightens as $1/A^2$.

**Partly specular walls.** A mirror reflection in a cylinder preserves both the axial velocity and the chord length, so it repeats the last axial step. If a fraction $a$ of reflections is diffuse, steps $k$ apart have correlation $(1-a)^k\langle z^2\rangle$. The effective mean square step becomes

$$\langle z^2\rangle\left[1+2\sum_{k\ge1}(1-a)^k\right]=\langle z^2\rangle\,\frac{2-a}{a},$$

and in a long hole $N$ is multiplied by $a/(2-a)$. The smaller $a$ is, the longer the hole must be for this factor to be accurate. For $a=0.9$ the factor is 0.82, which would lower the example to about 4700. The ray simulation at $A=20$ gave 0.84.

**Diameter.** At fixed depth the leading count varies as $1/d^2$. A uniform hole 80 nm wide gives 8815 encounters, 55% more than the 100 nm hole. Real holes taper and bow, so the diameter profile can matter more than the end correction. A tapered hole was not calculated.

**Gas collisions.** Suppose a rough etch rate of 5 nm/s, an oxide density of $2.2\times10^{22}$ SiO$_2$ units per cm$^3$, and one SiF$_4$ per unit. The net product flux $\Gamma$ requires an upward flux $\Gamma/W$ at the bottom and a slightly smaller downward one. Each contributes a density of twice the flux divided by $\bar v$, so the density is below $4\Gamma/(W\bar v)$, or 2.6 mTorr. Oxygen-bearing products are left out. With the chamber gas and a rough collision diameter of 0.5 nm, the mean free path is 1.2 mm. A molecule then meets about 0.5 gas molecules during its whole escape. On average this interrupts less than one flight among thousands, and the expected relative change of the count is a small multiple of $d$ over the mean free path, which is $8\times10^{-5}$. The rare long flights, which contribute much to $\langle z^2\rangle$, are the likeliest to be interrupted, but even a flight along the whole hole is far shorter than the mean free path.

**Adsorption.** A temporary stay changes the time but not the count, provided the molecule does not migrate along the surface. With an illustrative binding energy of 0.20 eV and attempt time of $10^{-13}$ s, each stay lasts 0.23 ns. Over 5696 encounters this adds 1.3 µs to the 2.3 µs of flight. The stay depends exponentially on the binding energy, so the total escape time is far less certain than the number of encounters.

## Table of computed values

```
mean square axial step / d^2 (quadrature): 0.666667
mean landing distance from disc / d: 0.666667
A, W, N, N/(1.5 A^2), entrant mean encounters:
     5 0.19106 56.6 1.5086 21.00
    10 0.10939 191.0 1.2732 41.00
    20 0.05949 688.2 1.1470 81.00
    40 0.03127 2589.6 1.0790 161.00
    60 0.02124 5695.9 1.0548 241.00
   120 0.01084 22229.7 1.0292 481.00
local exponent of N between A=60 and 120: 1.964
N(half depth)/N(bottom) at A=120: 0.7553
relative change of N, ring width 0.1 to 0.05 d: 1.9e-03
ray simulation, molecules per run: 12000
ray simulation A=20, encounters: 683
ray simulation A=20, path / d: 668
formula A=20, path / d: 672
diffuse fraction in specular test: 0.90
specular factor, long-hole formula: 0.818
specular factor, simulation A=20: 0.843
example diameter: 100 nm
example depth: 6000 nm
example aspect ratio: 60
temperature: 300 K
SiF4 mass: 104.08 u
mean speed: 247.0 m/s
leading estimate 1.5 A^2: 5400 encounters
computed count: 5696 encounters
mean total path: 0.565 mm
mean flight time: 2.29 us
chamber pressure: 20.0 mTorr
etch rate (rough): 5.0 nm/s
oxide unit density (rough): 2.2e+22 cm^-3
product pressure at bottom (upper estimate): 2.61 mTorr
collision diameter (rough): 0.50 nm
gas mean free path: 1.24 mm
diameter / mean free path: 8.1e-05
gas collisions during escape: 0.46
sticking probability tried: 1.0e-04
escape probability, ring system: 0.6156
escape probability, cosh estimate: 0.6151
sticking probability 1/N: 1.76e-04
adsorption energy (illustrative): 0.20 eV
attempt time (illustrative): 1.0e-13 s
stay per encounter: 0.229 ns
total adsorbed time: 1.30 us
count for uniform 80 nm hole: 8815 encounters
```
